**Haydock recursion on a disordered oxide network: truncated and square-root tails**

The program computes local densities of states on metal sites from W = T Tᵀ, where T couples metal s to oxygen p orbitals and x = (E − E_M)(E − E_O) replaces the energy. The continued fraction has coefficients a_n and b_n; after N levels its tail is either dropped or replaced by the resolvent of a uniform chain. The program asserts the elimination of oxygen against dense diagonalization, the first wrong moment of each scheme, the resolvent identity for the error, and the truncation law of the uniform chain. It also asserts that the square-root error is less than half the truncation error for 6, 10 and 14 levels, measured against a Chebyshev expansion of the resolvent. At 0.1 eV half-width and 14 levels, the relative rms errors are 0.26 for truncation and 0.018 for the square root. Truncation with 60 levels reaches 0.002, and for the one site tested, six truncated levels already give the average of the slowly varying function exp(−x/10 eV²) over the local density of W to a relative error of about 6 × 10⁻¹¹. Trial values for neglected effects show that direct metal-metal hopping of −0.3 eV would lower the conduction edge by about 1 eV.

## Numerical check

```python
"""
Result under test: for metal s orbitals coupled by T to oxygen p orbitals,
  G_metal(E) = (E - E_O) <0| 1/(x - W) |0>,  W = T T^t,  x = (E - E_M)(E - E_O),
and the W resolvent is a continued fraction with levels a_n and couplings b_n.
Its unknown tail is either dropped (truncation) or replaced by the resolvent of
a uniform chain (square-root termination).  Both are compared with a Chebyshev
expansion of the resolvent.  Dense diagonalization tests the elimination of oxygen
and the pole weights of the truncated fraction.
Symbols: E_M, E_O site energies (eV); W and x in eV^2; N number of levels;
a_inf, b_inf uniform-tail coefficients; ETA Lorentzian half-width (eV).
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.sparse.linalg import expm_multiply

E_M, E_O = 2.0, 0.0
V0, D_REF = 2.0, 2.1            # coupling (eV) at reference bond length (angstrom)
SPACING = 4.0                   # mean metal-metal spacing, angstrom
JITTER, MISSING, BUCKLE = 0.1, 0.08, (0.3, 1.1)
ETA = 0.1
BOX = 30


def build_network(size, rng, jitter=JITTER, missing=MISSING, buckle=BUCKLE):
    """Return T, mask of boundary-crossing oxygen orbitals, coordination, angles, lengths."""
    n = size**3
    index = np.arange(n).reshape(size, size, size)
    shift = jitter * rng.normal(size=(n, 3))
    rows, cols, vals, wraps, angles, lengths = [], [], [], [], [], []
    coordination = np.zeros(n, dtype=int)
    n_ox = 0
    for axis in range(3):
        keep = np.flatnonzero(rng.random(n) >= missing)
        partner = np.roll(index, -1, axis).ravel()[keep]
        m = len(keep)
        amplitude = rng.uniform(buckle[0], buckle[1], m)
        azimuth = rng.uniform(0, 2 * np.pi, m)
        step = np.eye(3)[axis] * SPACING
        oxygen = np.tile(step / 2, (m, 1))
        oxygen[:, (axis + 1) % 3] = amplitude * np.cos(azimuth)
        oxygen[:, (axis + 2) % 3] = amplitude * np.sin(azimuth)
        units = []
        for metal, r in ((keep, oxygen - shift[keep]),
                         (partner, oxygen - step - shift[partner])):
            d = np.linalg.norm(r, axis=1)
            unit = r / d[:, None]
            units.append(unit)
            lengths.append(d)
            rows.append(np.repeat(metal, 3))
            cols.append(3 * n_ox + np.arange(3 * m))
            vals.append(((V0 * (D_REF / d)**2)[:, None] * unit).ravel())
            coordination += np.bincount(metal, minlength=n)
        cosine = np.clip(np.sum(units[0] * units[1], axis=1), -1, 1)
        angles.append(np.degrees(np.arccos(cosine)))
        last = np.indices((size,) * 3)[axis].ravel()[keep] == size - 1
        wraps.append(np.repeat(last, 3))
        n_ox += m
    T = sp.csr_matrix((np.concatenate(vals), (np.concatenate(rows), np.concatenate(cols))),
                      shape=(n, 3 * n_ox))
    return T, np.concatenate(wraps), coordination, np.concatenate(angles), np.concatenate(lengths)


def recursion(matrix, site, levels):
    """Return a_0..a_(N-1) and b_1..b_N."""
    current = np.zeros(matrix.shape[0])
    current[site] = 1.0
    previous = np.zeros_like(current)
    a, b, last_b = np.zeros(levels), np.zeros(levels), 0.0
    for n in range(levels):
        new = matrix @ current - last_b * previous
        a[n] = current @ new
        new -= a[n] * current
        last_b = b[n] = np.linalg.norm(new)
        previous, current = current, new / last_b
    return a, b


def uniform_tail(z, a_inf, b_inf):
    u = np.asarray(z, dtype=complex) - a_inf
    return (u - np.sqrt(u - 2 * b_inf) * np.sqrt(u + 2 * b_inf)) / (2 * b_inf**2)


def fraction(z, a, b, tail=0.0):
    """Continued fraction; tail is the self-energy on the last level."""
    sigma = tail
    for n in range(len(a) - 1, -1, -1):
        g = 1 / (z - a[n] - sigma)
        if n:
            sigma = b[n - 1]**2 * g
    return g


def terminated(z, a, b, a_inf, b_inf):
    return fraction(z, a, b, b[len(a) - 1]**2 * uniform_tail(z, a_inf, b_inf))


def chebyshev_resolvent(W, sites, z, upper, count=1000):
    """Diagonal resolvent elements from Chebyshev moments; spectrum within [0, upper]."""
    half = upper / 2
    scaled = ((W - half * sp.identity(W.shape[0])) / half).tocsr()
    old = np.zeros((W.shape[0], len(sites)))
    old[sites, np.arange(len(sites))] = 1.0
    now = scaled @ old
    mu = np.zeros((count, len(sites)))
    mu[0], mu[1] = 1.0, np.einsum('ij,ij->j', old, now)
    for k in range(1, count // 2):
        new = 2 * (scaled @ now) - old
        mu[2 * k] = 2 * np.einsum('ij,ij->j', now, now) - mu[0]
        mu[2 * k + 1] = 2 * np.einsum('ij,ij->j', new, now) - mu[1]
        old, now = now, new
    zeta = (z - half) / half
    root = np.sqrt(zeta - 1) * np.sqrt(zeta + 1)
    powers = (zeta - root)[:, None]**np.arange(count)[None, :]
    powers[:, 1:] *= 2
    return (powers @ mu) / (root * half)[:, None]


def x_of(energy):
    return (energy - E_M) * (energy - E_O)


def conduction_energy(x):
    return (E_M + E_O) / 2 + np.sqrt(((E_M - E_O) / 2)**2 + x)


def metal_ldos(energy, resolvent):
    return -np.imag((energy - E_O) * resolvent) / np.pi


def rms(values):
    return np.sqrt(np.mean(np.abs(values)**2))


# ---- clean buckled network: random azimuths must leave the crystal dispersion intact
T_clean = build_network(5, np.random.default_rng(1), 0.0, 0.0, (0.7, 0.7))[0]
d_clean = np.hypot(SPACING / 2, 0.7)
v2 = (V0 * (D_REF / d_clean)**2)**2
cos_bridge = (0.7**2 - (SPACING / 2)**2) / d_clean**2
k = 2 * np.pi * np.arange(5) / 5
kx, ky, kz = np.meshgrid(k, k, k)
x_band = v2 * (6 + 2 * cos_bridge * (np.cos(kx) + np.cos(ky) + np.cos(kz)))
assert np.allclose(np.linalg.eigvalsh((T_clean @ T_clean.T).toarray()),
                   np.sort(x_band.ravel()), atol=1e-9)
dk = 1e-3
edge_x = [v2 * (6 + 2 * cos_bridge * (2 + np.cos(q * SPACING))) for q in (0.0, dk)]
edge_clean = conduction_energy(edge_x[0])
curvature = (conduction_energy(edge_x[1]) - edge_clean) / dk**2
free_curvature = const.hbar**2 / (2 * const.m_e) / const.e * 1e20
mass = free_curvature / curvature

# ---- small disordered network: elimination of oxygen, gap, alternating coefficients
T5 = build_network(5, np.random.default_rng(2))[0].toarray()
W5 = T5 @ T5.T
n_metal, n_orb = T5.shape
H5 = np.block([[E_M * np.eye(n_metal), T5], [T5.T, E_O * np.eye(n_orb)]])
e5, c5 = np.linalg.eigh(H5)
for energy in (-3.0 + 0.1j, 1.0 + 0.1j, 4.0 + 0.1j, 6.0 + 0.1j):
    from_definition = np.sum(c5[0]**2 / (energy - e5))
    reduced = (energy - E_O) * np.linalg.inv(x_of(energy) * np.eye(n_metal) - W5)[0, 0]
    assert abs(from_definition - reduced) < 1e-9
assert not np.any((e5 > E_O + 1e-7) & (e5 < E_M - 1e-7))
a_full, b_full = recursion(H5, 0, 16)
a_red, b_red = recursion(W5, 0, 8)
assert np.allclose(a_full[0::2], E_M, atol=1e-7) and np.allclose(a_full[1::2], E_O, atol=1e-7)
b_even = np.concatenate(([0.0], b_full[1:-1:2]))
assert np.allclose(a_red, b_even**2 + b_full[0::2]**2, atol=1e-6)
assert np.allclose(b_red, b_full[0::2] * b_full[1::2], atol=1e-6)
mid_gap = (E_M + E_O) / 2
false_gap = -np.imag(terminated(mid_gap + 0j, a_full[:8], b_full[:8],
                                mid_gap, np.mean(b_full[:8]))) / np.pi
assert false_gap > 1e-5

# ---- medium network: pole weights bound the integrated density
T10 = build_network(10, np.random.default_rng(3))[0]
W10 = (T10 @ T10.T).toarray()
x10, c10 = np.linalg.eigh(W10)
a10, b10 = recursion(W10, 0, 10)
poles, vectors = eigh_tridiagonal(a10, b10[:-1])
cumulative = np.concatenate(([0.0], np.cumsum(vectors[0]**2)))
for j, pole in enumerate(poles):
    exact_count = np.sum(c10[0, x10 < pole]**2)
    assert cumulative[j] - 1e-9 <= exact_count <= cumulative[j + 1] + 1e-9

# participation: spread-out edge states must occupy more sites in a larger box
participation = 1 / np.sum(c10**4, axis=0)
part_edge, part_top = np.mean(participation[:5]), np.mean(participation[-5:])
part_mid = np.mean(participation[450:550])
small_values = []
for seed in range(20, 26):
    T6 = build_network(6, np.random.default_rng(seed))[0]
    c6 = np.linalg.eigh((T6 @ T6.T).toarray())[1]
    small_values.append(np.mean(1 / np.sum(c6[:, :5]**4, axis=0)))
part_small = np.mean(small_values)
assert part_edge > 1.5 * part_small

# ---- large network
rng = np.random.default_rng(4)
T, wrap, coordination, angles, lengths = build_network(BOX, rng)
W = (T @ T.T).tocsr()
T_cut = T[:, np.flatnonzero(~wrap)]
W_cut = (T_cut @ T_cut.T).tocsr()
upper = 1.01 * np.max(np.asarray(abs(W).sum(axis=1)))
groups = (4, 5, 6)
sites = np.concatenate([rng.choice(np.flatnonzero(coordination == c), 4, replace=False)
                        for c in groups])
centre = (BOX // 2) * (BOX**2 + BOX + 1)
a_c, b_c = recursion(W, centre, 14)
a_o, b_o = recursion(W_cut, centre, 14)
assert np.allclose(a_c, a_o, atol=1e-9) and np.allclose(b_c, b_o, atol=1e-9)

coefficients = [recursion(W, s, 60) for s in sites]
A = np.array([c[0] for c in coefficients])
B = np.array([c[1] for c in coefficients])
grid = np.linspace(3.0, 8.0, 101)
energy = grid + 1j * ETA
z = x_of(energy)
R_ref = chebyshev_resolvent(W, sites, z, upper)
rho_ref = metal_ldos(energy[:, None], R_ref)

# boundary effect on the reference
box_pair = [metal_ldos(energy, chebyshev_resolvent(M, [centre], z, upper)[:, 0])
            for M in (W, W_cut)]
boundary_error = rms(box_pair[0] - box_pair[1]) / rms(box_pair[0])

asymptote, errors, curves = {}, {}, {}
for N in (6, 10, 14):
    a_inf, b_inf = np.mean(A[:, N // 2:N]), np.mean(B[:, N // 2:N])
    asymptote[N] = (a_inf, b_inf)
    cut = np.array([metal_ldos(energy, fraction(z, a[:N], b[:N])) for a, b in zip(A, B)]).T
    root = np.array([metal_ldos(energy, terminated(z, a[:N], b[:N], a_inf, b_inf))
                     for a, b in zip(A, B)]).T
    curves[N] = (cut, root)
    errors[N] = (rms(cut - rho_ref) / rms(rho_ref), rms(root - rho_ref) / rms(rho_ref))
    assert errors[N][1] < 0.5 * errors[N][0]
assert boundary_error < 0.2 * errors[14][0]
cut60 = np.array([metal_ldos(energy, fraction(z, a, b)) for a, b in zip(A, B)]).T
error60 = rms(cut60 - rho_ref) / rms(rho_ref)
assert error60 < 0.2 * errors[14][0]

# tail mismatch: strip the known levels from the reference resolvent
a_inf, b_inf = asymptote[14]
inside = (grid > 4.5) & (grid < 6.5)
mismatch = []
for s in range(len(sites)):
    zi = z[inside]
    sigma = zi - A[s, 0] - 1 / R_ref[inside, s]
    for n in range(1, 14):
        sigma = zi - A[s, n] - B[s, n - 1]**2 / sigma
    guess = B[s, 13]**2 * uniform_tail(zi, a_inf, b_inf)
    mismatch.append(np.abs(sigma - guess) / np.abs(sigma))
tail_mismatch = np.median(mismatch)
assert tail_mismatch < 0.5

# error identity, with fourteen levels as the complete system and eight kept
z0 = x_of(5.5 + 1j * ETA)
jacobi = np.diag(A[0, :14]) + np.diag(B[0, :13], 1) + np.diag(B[0, :13], -1)
G_complete = np.linalg.inv(z0 * np.eye(14) - jacobi)
sigma_true = B[0, 7]**2 * fraction(z0, A[0, 8:14], B[0, 8:14])
for sigma_try in (0.0, B[0, 7]**2 * uniform_tail(z0, a_inf, b_inf)):
    small = z0 * np.eye(8) - jacobi[:8, :8].astype(complex)
    small[7, 7] -= sigma_try
    G_small = np.linalg.inv(small)
    difference = G_complete[0, 0] - fraction(z0, A[0, :8], B[0, :8], sigma_try)
    assert abs(difference - G_complete[0, 7] * (sigma_true - sigma_try) * G_small[7, 0]) < 1e-11

# moments for six levels, from repeated multiplication and from a contour integral;
# the first wrong moment of each scheme must have the predicted error
N, site = 6, sites[0]
a6, b6 = A[0, :N], B[0, :N]
centre_x, radius = asymptote[N][0], 2.2 * asymptote[N][0]
phase = np.exp(2j * np.pi * (np.arange(800) + 0.5) / 800)
contour = centre_x + radius * phase
G_contour = terminated(contour, a6, b6, *asymptote[N])
pole6, vec6 = eigh_tridiagonal(a6, b6[:-1])
weight6 = vec6[0]**2
gauss_predicted = np.prod((b6 / radius)**2)
root_predicted = gauss_predicted * (A[0, N] - asymptote[N][0]) / radius
vector = np.zeros(W.shape[0])
vector[site] = 1.0
start = vector.copy()
for order in range(2 * N + 2):
    true_moment = vector[site]
    gauss_gap = true_moment - np.sum(weight6 * ((pole6 - centre_x) / radius)**order)
    root_gap = true_moment - np.mean(phase**order * G_contour * radius * phase)
    if order <= 2 * N:
        assert abs(gauss_gap - (gauss_predicted if order == 2 * N else 0.0)) < 1e-13
    assert abs(root_gap - (root_predicted if order == 2 * N + 1 else 0.0)) < 1e-13
    vector = (W @ vector - centre_x * vector) / radius
assert gauss_predicted > 1e-11

# integral of the smooth function exp(-x / 10 eV^2)
smooth_true = expm_multiply(-W / 10, start)[site]
smooth_cut = abs(np.sum(weight6 * np.exp(-pole6 / 10)) / smooth_true - 1)
smooth_root = abs(np.mean(np.exp(-contour / 10) * G_contour * radius * phase) / smooth_true - 1)
assert smooth_cut < 1e-5 and smooth_root < 1e-5

# weight of the continuous part inside the terminator window
theta = np.pi * (np.arange(20000) + 0.5) / 20000
x_real = a_inf + 2 * b_inf * np.cos(theta) + 0j
continuous = np.array([np.sum(-np.imag(terminated(x_real, a[:14], b[:14], a_inf, b_inf))
                              * 2 * b_inf * np.sin(theta)) / 20000 for a, b in zip(A, B)])
assert np.all(continuous < 1 + 1e-4)
window = (a_inf - 2 * b_inf, a_inf + 2 * b_inf)
assert window[0] > x_of(mid_gap)

# uniform chain: truncation law and number of levels for one per cent
z_mid = x_of(conduction_energy(a_inf) + 1j * ETA)
w = b_inf * uniform_tail(z_mid, a_inf, b_inf)
needed = int(np.ceil(np.log(100 * abs(1 - w**2)) / (-2 * np.log(abs(w)))))
for N in (5, 14, needed):
    chain = fraction(z_mid, np.full(N, a_inf), np.full(N, b_inf))
    relative = chain / uniform_tail(z_mid, a_inf, b_inf) - 1
    assert abs(relative + w**(2 * N) * (1 - w**2) / (1 - w**(2 * N + 2))) < 1e-10
assert abs(relative) < 0.012

# local environment: metal density integrated over the lower part of the band
low = grid < 5.001
ref_low = trapezoid(rho_ref[low], grid[low], axis=0)
root_low = trapezoid(curves[14][1][low], grid[low], axis=0)
ref_group = [np.mean(ref_low[4 * g:4 * g + 4]) for g in range(3)]
root_group = [np.mean(root_low[4 * g:4 * g + 4]) for g in range(3)]
a0_group = [np.mean(A[4 * g:4 * g + 4, 0]) for g in range(3)]
assert ref_group[0] > ref_group[2] and a0_group[0] < a0_group[2]

# neglected effects, as shifts of the lowest conduction state of the small network
DIRECT, SPREAD, OVERLAP, DENSITY, TEMPERATURE = -0.3, 0.3, 0.1, 1e19, 300.0
edge5 = e5[-n_metal]
H_direct = H5.copy()
bridged = (abs(W5) > 1e-12) & ~np.eye(n_metal, dtype=bool)
H_direct[:n_metal, :n_metal] += DIRECT * bridged
shift_direct = np.linalg.eigvalsh(H_direct)[-n_metal] - edge5
H_spread = H5.copy()
H_spread[np.arange(n_metal), np.arange(n_metal)] += SPREAD * rng.normal(size=n_metal)
shift_spread = np.linalg.eigvalsh(H_spread)[-n_metal] - edge5
S = np.eye(len(H5))
S[:n_metal, n_metal:] = -OVERLAP * T5 / V0
S[n_metal:, :n_metal] = S[:n_metal, n_metal:].T
shift_overlap = eigh(H5, S, eigvals_only=True)[-n_metal] - edge5
fermi = curvature * (3 * np.pi**2 * DENSITY * 1e-24)**(2 / 3)
thermal = const.k * TEMPERATURE / const.e
low_poles = conduction_energy(eigh_tridiagonal(A[-1, :14], B[-1, :13])[0][:2])

print(f"site energies E_M, E_O: {E_M:.1f}, {E_O:.1f} eV; broadening {ETA:.2f} eV")
print(f"coupling {V0:.1f} eV at {D_REF:.1f} angstrom; metal spacing {SPACING:.1f} angstrom")
print(f"metal jitter per axis {JITTER:.2f} angstrom; missing oxygen fraction {MISSING:.2f}")
print(f"bridge buckling range: {BUCKLE[0]:.1f} to {BUCKLE[1]:.1f} angstrom")
print(f"metal sites: {W.shape[0]}; mean coordination {coordination.mean():.2f}")
print(f"bond length mean, spread: {lengths.mean():.3f}, {lengths.std():.3f} angstrom")
print(f"bridge angle mean, spread: {angles.mean():.1f}, {angles.std():.1f} degrees")
print(f"clean network (buckling 0.7 angstrom): edge {edge_clean:.3f} eV, mass {mass:.3f} m_e")
print(f"false LDOS midway between site energies, 8 levels of full H: {false_gap:.2e} per eV")
print("first site, n: a_n (eV^2), b_(n+1) (eV^2)")
for n in (0, 1, 2, 5, 9, 13):
    print(f"  {n:2d}: {A[0, n]:.3f}, {B[0, n]:.3f}")
print(f"tail from 14 levels: a_inf {a_inf:.3f}, b_inf {b_inf:.3f} eV^2")
print(f"spread of levels 7 to 13: a {A[:, 7:14].std():.3f}, b {B[:, 7:14].std():.3f} eV^2")
print(f"terminator window in x: {window[0]:.3f} to {window[1]:.3f} eV^2")
print(f"conduction window: {conduction_energy(window[0]):.3f} to "
      f"{conduction_energy(window[1]):.3f} eV")
print(f"least continuous weight among 12 sites: {continuous.min():.5f}")
print("relative rms LDOS error over 12 sites, 3 to 8 eV: truncated, square root")
for N in (6, 10, 14):
    print(f"  N = {N:2d}: {errors[N][0]:.4f}, {errors[N][1]:.4f}")
print(f"relative rms error, truncated, N = 60: {error60:.4f}")
print(f"relative rms boundary effect on reference: {boundary_error:.4f}")
print(f"median relative tail mismatch, N = 14, 4.5 to 6.5 eV: {tail_mismatch:.3f}")
print(f"uniform-chain levels for 1 per cent at band centre: {needed}")
print("last site (6 oxygens), N = 14, LDOS per eV: reference, truncated, square root")
for value in (4.0, 4.5, 5.0, 5.5, 6.0, 6.5):
    i = np.argmin(abs(grid - value))
    print(f"  E = {value:.1f} eV: {rho_ref[i, -1]:.4f}, {curves[14][0][i, -1]:.4f}, "
          f"{curves[14][1][i, -1]:.4f}")
i = np.argmin(abs(grid - 5.0))
hartree = const.value('Hartree energy in eV')
print(f"same site, square root at 5.0 eV: {curves[14][1][i, -1] * hartree:.3f} per hartree")
print("oxygen neighbours: mean a_0 (eV^2), metal weight 3 to 5 eV: reference, square root")
for g, c in enumerate(groups):
    print(f"  {c}: {a0_group[g]:.3f}, {ref_group[g]:.4f}, {root_group[g]:.4f}")
print(f"smooth integral, N = 6, relative error: cut {smooth_cut:.1e}, root {smooth_root:.1e}")
print(f"participation of lowest five states: {part_small:.1f} of 216 sites, "
      f"{part_edge:.1f} of 1000 sites")
print(f"participation, 1000 sites: mid-band {part_mid:.1f}, highest five {part_top:.1f} sites")
print(f"lowest two truncation poles, last site, N = 14: {low_poles[0]:.3f}, {low_poles[1]:.3f} eV")
print(f"small-network conduction edge: {edge5:.3f} eV")
print(f"edge shift, direct hopping {DIRECT:.1f} eV: {shift_direct:.3f} eV")
print(f"edge shift, single draw of metal site energies, spread {SPREAD:.1f} eV: {shift_spread:.3f} eV")
print(f"edge shift, orbital overlap {OVERLAP:.1f}: {shift_overlap:.3f} eV")
print(f"thermal energy at {TEMPERATURE:.0f} K: {thermal:.4f} eV")
print(f"clean-band Fermi energy at {DENSITY:.0e} per cm3: {fermi:.4f} eV")
print("no test failed")
```

Running it gives:

```
site energies E_M, E_O: 2.0, 0.0 eV; broadening 0.10 eV
coupling 2.0 eV at 2.1 angstrom; metal spacing 4.0 angstrom
metal jitter per axis 0.10 angstrom; missing oxygen fraction 0.08
bridge buckling range: 0.3 to 1.1 angstrom
metal sites: 27000; mean coordination 5.51
bond length mean, spread: 2.135, 0.126 angstrom
bridge angle mean, spread: 141.7, 12.3 degrees
clean network (buckling 0.7 angstrom): edge 3.460 eV, mass 0.388 m_e
false LDOS midway between site energies, 8 levels of full H: 8.61e-05 per eV
first site, n: a_n (eV^2), b_(n+1) (eV^2)
   0: 12.896, 5.051
   1: 20.579, 7.635
   2: 20.813, 9.455
   5: 21.595, 9.228
   9: 22.587, 9.284
  13: 22.623, 9.287
tail from 14 levels: a_inf 22.835, b_inf 9.108 eV^2
spread of levels 7 to 13: a 0.673, b 0.311 eV^2
terminator window in x: 4.618 to 41.051 eV^2
conduction window: 3.370 to 7.485 eV
least continuous weight among 12 sites: 0.99924
relative rms LDOS error over 12 sites, 3 to 8 eV: truncated, square root
  N =  6: 0.6916, 0.0838
  N = 10: 0.4195, 0.0395
  N = 14: 0.2620, 0.0178
relative rms error, truncated, N = 60: 0.0022
relative rms boundary effect on reference: 0.0001
median relative tail mismatch, N = 14, 4.5 to 6.5 eV: 0.109
uniform-chain levels for 1 per cent at band centre: 49
last site (6 oxygens), N = 14, LDOS per eV: reference, truncated, square root
  E = 4.0 eV: 0.0529, 0.0713, 0.0516
  E = 4.5 eV: 0.0807, 0.0976, 0.0818
  E = 5.0 eV: 0.1890, 0.1458, 0.1919
  E = 5.5 eV: 0.2001, 0.1312, 0.2043
  E = 6.0 eV: 0.2495, 0.2500, 0.2469
  E = 6.5 eV: 0.2381, 0.2174, 0.2416
same site, square root at 5.0 eV: 5.221 per hartree
oxygen neighbours: mean a_0 (eV^2), metal weight 3 to 5 eV: reference, square root
  4: 14.612, 0.4045, 0.4044
  5: 18.747, 0.1982, 0.1977
  6: 23.585, 0.1093, 0.1093
smooth integral, N = 6, relative error: cut 6.2e-11, root 3.8e-13
participation of lowest five states: 84.0 of 216 sites, 427.7 of 1000 sites
participation, 1000 sites: mid-band 284.2, highest five 59.8 sites
lowest two truncation poles, last site, N = 14: 3.449, 3.706 eV
small-network conduction edge: 3.414 eV
edge shift, direct hopping -0.3 eV: -1.038 eV
edge shift, single draw of metal site energies, spread 0.3 eV: 0.001 eV
edge shift, orbital overlap 0.1: 0.385 eV
thermal energy at 300 K: 0.0259 eV
clean-band Fermi energy at 1e+19 per cm3: 0.0436 eV
no test failed
```
